J_K = q v [N_C + 2ε(V_CB + V_bi)/(q W²)]

This is the critical current density for the Kirk effect in an npn transistor: the current density at which the electric field at the base junction reaches zero. The comments below each take one part of the formula, pose it as a problem and solve it.

Conventions. The collector layer runs from the base junction at x = 0 to the subcollector at x = W. It has permittivity ε and a uniform density N_C of ionised donors. The elementary charge q is positive. Electrons drift towards +x, and J is the magnitude of their current density. V_CB is positive in reverse bias, and V_bi is the built-in potential. The whole potential rise V = V_CB + V_bi is taken to fall across the collector layer: depletion in the base and subcollector, and ohmic drops outside the layer, are left out of the model.

COMMENT 1, beside the bracket: how a current becomes a charge

Problem 1. All electrons in the layer move at the same speed v, whatever the local field. Holes are absent and the state is steady. Find the space charge, and the equation for the field strength F = dψ/dx, where ψ is the potential.

Solution. In a steady state without generation or recombination, J is the same at every x. From J = q n v the electron density is

n = J/(q v),

which is therefore uniform too. Donors count positive and electrons negative, so the charge density is

ρ = q(N_C − n) = qN_C − J/v.

Now the sign. The potential rises towards the subcollector, so the electric field E = −dψ/dx points towards the base, and F = −E is positive. Poisson's equation dE/dx = ρ/ε becomes

dF/dx = (J/v − qN_C)/ε.

Donors make F fall with distance from the base; electrons make it rise. A positive F pushes electrons towards +x, as the assumed drift requires.

COMMENT 2, beside V: why the field at the base falls at fixed voltage

Problem 2. Find F(0) as a function of J when V is held fixed.

Solution. The slope found in Problem 1 is constant, so

F(x) = F(0) + (J/v − qN_C) x/ε.

Poisson's equation alone leaves F(0) open. The voltage fixes it, because the area under F(x) must equal V:

V = F(0) W + (J/v − qN_C) W²/(2ε).

Hence

F(0) = V/W − (J/v − qN_C) W/(2ε).

At the other end the same correction enters with the opposite sign:

F(W) = V/W + (J/v − qN_C) W/(2ε).

More current thus tilts the line about its midpoint, where F stays at V/W. What the base end loses, the subcollector end gains.

COMMENT 3, beside the 2: why J_K is larger than q v N_C

Problem 3. At J = q v N_C the electrons cancel the donors. Show that the field at the base has not yet vanished there, and find the current density at which it does.

Solution. At J = q v N_C the slope is zero and the field is uniform, F = V/W. This is positive for V > 0. A further current has to tilt the line until its base end has dropped by V/W:

(J_K/v − qN_C) W/(2ε) = V/W.

Solving for J_K gives

J_K = v (qN_C + 2εV/W²) = q v [N_C + 2εV/(q W²)].

The 2 comes from the triangle. At J_K the field is

F(x) = 2Vx/W²,

which starts at zero, ends at 2V/W and encloses the area V.

For J > J_K the same solution would give F(0) < 0. Such a field pushes electrons back towards the base, against the assumed drift. J_K is therefore the upper end of the range in which this solution has a field that nowhere opposes the drift.

COMMENT 4, beside W: the width over which the field extends

Problem 4. The derivation lets the field extend over the whole layer. Must the layer already be depleted at zero current for J_K to hold?

Solution. No. A straight line is non-negative throughout the layer if both its ends are. The condition F(0) ≥ 0 gives J ≤ J_K. The condition F(W) ≥ 0 gives

J ≥ q v [N_C − 2εV/(q W²)].

The solution thus covers a window centred on q v N_C, with half-width 2εvV/W².

Zero current lies in this window if V ≥ qN_C W²/(2ε). At a smaller V the lower limit is positive, and below it the full-width solution fails at the subcollector end. The upper limit is untouched: at J_K the field 2Vx/W² is positive for every x > 0, whatever the doping.

The word "depleted" also needs care. At J_K the electron density is N_C + 2εV/(q W²), which exceeds the donor density. The layer is full of moving electrons; "depleted" here means that it carries a field across its whole width.

COMMENT 5, beside v: which average an effective velocity is

Problem 5. Let the speed at J_K depend on position, v(x). Which single speed must stand in the formula?

Solution. With F(0) = 0, Poisson's equation integrates to

F(x) = (1/ε) ∫₀ˣ [J_K/v(s) − qN_C] ds.

Integrate once more, from 0 to W. The charge in a slice at s adds to the field at every x between s and W, a length W − s. Exchanging the order of integration therefore gives

V = (1/ε) ∫₀ᵂ (W − s) [J_K/v(s) − qN_C] ds.

Define the effective velocity by

1/v_eff = (2/W²) ∫₀ᵂ (W − s)/v(s) ds.

The voltage condition then reads J_K W²/(2v_eff) = εV + qN_C W²/2, or

J_K = v_eff (qN_C + 2εV/W²).

The formula keeps its form. The average is taken over 1/v, with a weight that is largest at the base and zero at the subcollector. If the speed is v₁ in the first half of the layer and v₂ in the second, the weights are 3/4 and 1/4:

1/v_eff = 3/(4v₁) + 1/(4v₂).

The mean transit speed v_t, the width divided by the transit time, has equal weights instead: 1/v_t = 1/(2v₁) + 1/(2v₂).

One condition is added. The field grows steadily from zero if J_K > qN_C v(x) at every x, that is, if electrons outnumber donors everywhere.

COMMENT 6, beside J_K: its value for an InP collector

Problem 6. An InP collector has W = 150 nm and an effective velocity of 3 × 10⁷ cm/s. The compiled static dielectric constant is 12.34 at 300 K (Rakita 2019). Assume N_C = 5 × 10¹⁶ cm⁻³, V_CB = 0.7 V and V_bi = 0.8 V.
(a) Find J_K.
(b) Is the layer depleted at zero current?
(c) Assume that the speed is 4 × 10⁷ cm/s in the half next to the base. Which speed in the other half gives the stated effective velocity, and what error would the mean transit speed cause?

Solution. (a) The total potential rise is V = 1.50 V. Written as a density, the voltage term is

2εV/(q W²) = 9.09 × 10¹⁶ cm⁻³,

which is larger than N_C. The electron density at the critical current is the sum, 1.41 × 10¹⁷ cm⁻³, and

J_K = 6.77 × 10⁵ A/cm².

Cancelling the donors alone takes q v N_C = 2.40 × 10⁵ A/cm²; the rest of J_K is the current needed to tilt the field. At J_K the field at the subcollector is 2V/W = 2.00 × 10⁵ V/cm. With v, N_C and W fixed, J_K rises with V at the rate 2εv/W² = 2.91 × 10⁵ A/(V cm²).

(b) Depletion at zero current needs V ≥ qN_C W²/(2ε) = 0.825 V. The assumed bias meets this, so the solution holds in this model from zero current up to J_K.

(c) From the half-layer weights,

v₂ = (1/4)/[1/v_eff − 3/(4v₁)] = 1.71 × 10⁷ cm/s.

Electrons outnumber donors in both halves at J_K, so the field grows steadily from the base. The mean transit speed is v_t = 2.40 × 10⁷ cm/s. Put into the formula in place of v_eff, it would multiply J_K by 0.800 and so place the critical current too low.

For the assumed doping and bias, the InP collector model therefore reaches zero field at the base junction at J_K = 6.77 × 10⁵ A/cm².